# Appendix A. The Wilson charging formula and the potential at the nucleus

## A.1 Premises and notation

Hartree atomic units are used, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so that lengths are in bohr, energies in hartree and electrostatic potentials in hartree per elementary charge. Three premises define the problem.

1. The system consists of $N$ nonrelativistic electrons and of point nuclei clamped at distinct positions $\mathbf R_A$, with no external field.
2. The nuclear charges $Z_A\ge 0$ are continuous parameters. When they are varied, $N$ and the positions are held fixed.
3. The electronic energy is the infimum of the energy expectation value over normalised antisymmetric wave functions. The zero of energy is the state with all particles at rest and infinitely far apart.

With $\hat T$ the kinetic energy of the electrons and $\hat V_{ee}$ their mutual repulsion, the electronic Hamiltonian is

$$\hat H_{\rm el}=\hat T+\hat V_{ee}-\sum_A Z_A\sum_{i=1}^N\frac{1}{|\mathbf r_i-\mathbf R_A|}. \tag{A1}$$

Writing $R_{AB}=|\mathbf R_A-\mathbf R_B|$, the total energy is

$$E=E_{\rm el}+V_{nn},\qquad E_{\rm el}=\inf_\Psi\langle\Psi|\hat H_{\rm el}|\Psi\rangle,\qquad V_{nn}=\sum_{A<B}\frac{Z_AZ_B}{R_{AB}}. \tag{A2}$$

Let $\rho\ge0$ be the electron number density of a state. The potential at nucleus $A$, denoted $V_A$, is the electrostatic potential at $\mathbf R_A$ produced by all charges other than that nucleus. Its electronic part is denoted $\phi_A$:

$$\phi_A=-\int\frac{\rho(\mathbf r)}{|\mathbf r-\mathbf R_A|}\,d^3r,\qquad V_A=\phi_A+\sum_{B\ne A}\frac{Z_B}{R_{AB}}. \tag{A3}$$

The symbols $T$, $V_{ee}$ and $V_{ne}$ stand for the expectation values of the kinetic energy, the electron repulsion and the electron–nucleus attraction. The attraction in (A1) is a sum of one-electron multiplicative operators, so its expectation value is fixed by the density:

$$\langle\hat H_{\rm el}\rangle=T+V_{ee}+V_{ne},\qquad V_{ne}=\sum_AZ_A\phi_A. \tag{A4}$$

In the sum of $Z_AV_A$ over the nuclei each nuclear pair appears twice, and therefore

$$\sum_AZ_AV_A=V_{ne}+2V_{nn}. \tag{A5}$$

## A.2 The derivative with respect to a nuclear charge

Let $\Psi$ be a normalised ground state for the charges $\{Z_A\}$, and use it as a trial function for other charges $\{Z'_A\}$ on the same sites. For a fixed function, $T$, $V_{ee}$ and $\phi_A$ do not depend on the charges. Equation (A4) and the variational principle then give

$$E_{\rm el}(\{Z'_A\})\le E_{\rm el}(\{Z_A\})+\sum_A(Z'_A-Z_A)\,\phi_A. \tag{A6}$$

Now change a single charge $Z_A>0$ by $\delta$. Dividing (A6) by $\delta$ shows that the difference quotient of $E_{\rm el}$ is at most $\phi_A$ for $\delta>0$ and at least $\phi_A$ for $\delta<0$. Wherever the derivative exists, the two one-sided limits coincide, so $\partial E_{\rm el}/\partial Z_A=\phi_A$. The derivative of $V_{nn}$ is $\sum_{B\ne A}Z_B/R_{AB}$. Adding the two parts yields

$$\boxed{\left(\frac{\partial E}{\partial Z_A}\right)_{N,\{\mathbf R_B\},\{Z_{B\ne A}\}}=V_A} \tag{A7}$$

This is the Hellmann–Feynman theorem with a nuclear charge as the parameter: the work needed to add a charge $dZ_A$ to nucleus $A$ is $V_A\,dZ_A$, and the relaxation of the electrons contributes nothing in first order.

The argument used two properties of the energy expression: it is linear in the nuclear charges, and it is minimised over a set that does not depend on them. Equations (A6) and (A7) therefore hold for any variational model with these two properties, provided that $\phi_A$ is computed from the model's own optimised density.

If a ground state also exists for the primed charges, with electronic potentials $\phi'_A$, the roles of the two sets in (A6) can be exchanged. With $\Delta Z_A=Z'_A-Z_A$, the two inequalities together read

$$\sum_A\Delta Z_A\,\phi'_A\;\le\;E'_{\rm el}-E_{\rm el}\;\le\;\sum_A\Delta Z_A\,\phi_A. \tag{A8}$$

The electronic energy difference between two isoelectronic systems on the same sites is thus bracketed by their potentials at those sites.

## A.3 The charging formula

Replace every charge $Z_A$ by $\lambda Z_A$, and let $\lambda$ run from 0 to 1. Integration of the energy along this path requires its starting value, its regularity, and its slope at those $\lambda$ where the nuclei do not bind all $N$ electrons.

**Starting value.** For any trial function, form the normalised dilated function $\Psi_s=s^{3N/2}\Psi(s\mathbf r_1,\dots,s\mathbf r_N)$. Its kinetic energy is $s^2T$, its electron repulsion is $sV_{ee}$, and its attraction to the nuclei is not positive. Letting $s\to0$ shows that $E_{\rm el}(\lambda)\le0$.

For a lower bound, drop the positive operator $\hat V_{ee}$. With $Z_t=\sum_AZ_A>0$, the operator that remains for each electron is the weighted mean

$$\sum_A\frac{Z_A}{Z_t}\left(-\frac12\nabla^2-\frac{\lambda Z_t}{|\mathbf r-\mathbf R_A|}\right).$$

Each bracket is a hydrogen-like Hamiltonian with lowest eigenvalue $-\lambda^2Z_t^2/2$, and the weights add up to one. Hence

$$-\tfrac12N\lambda^2Z_t^2\le E_{\rm el}(\lambda)\le0. \tag{A9}$$

It follows that $E_{\rm el}(0)=0$ and that $E_{\rm el}$ is continuous at $\lambda=0$.

**Regularity.** By (A2) and (A4), $E_{\rm el}(\lambda)$ is the infimum of a family of straight lines in $\lambda$, so it is concave. Being finite and concave, it is continuous for $\lambda>0$, and (A9) extends the continuity to the origin. A concave function that is continuous on a closed interval is differentiable except at countably many points, and its increment equals the integral of its derivative. Kinks caused by crossings of ground levels therefore do not obstruct the integration.

**Slope.** Let $\epsilon_M(\lambda)$ be the electronic energy of $M$ electrons in the field of the scaled nuclei, with $\epsilon_0=0$ and $\epsilon_N=E_{\rm el}$. The Hunziker–van Winter–Zhislin theorem for the Coulomb Hamiltonian (A1) states that the essential spectrum for $M$ electrons begins at $\epsilon_{M-1}$. Thus $\epsilon_M\le\epsilon_{M-1}$, and when the inequality is strict, $\epsilon_M$ is an eigenvalue with a normalisable eigenfunction.

At a given $\lambda>0$, choose the smallest $M$ for which $\epsilon_M=\epsilon_N$. An attractive Coulomb potential binds one electron, so $M\ge1$. By the choice of $M$ one has $\epsilon_M<\epsilon_{M-1}$, and an $M$-electron ground state exists. The other $N-M$ electrons are at rest at infinity.

Define $\rho_\lambda$ as the density of this bound state, averaged over the level if it is degenerate, and $\phi_A(\lambda)$ as its potential according to (A3). Applying (A6) to the $M$ bound electrons gives, for any $\lambda'\ge0$,

$$\epsilon_N(\lambda')\le\epsilon_M(\lambda')\le\epsilon_N(\lambda)+(\lambda'-\lambda)\sum_AZ_A\phi_A(\lambda).$$

The difference quotients are bounded from the two sides as in Section A.2, so $dE_{\rm el}/d\lambda=\sum_AZ_A\phi_A(\lambda)$ wherever the derivative exists. The nuclear repulsion along the path is $\lambda^2V_{nn}$, with derivative $2\lambda V_{nn}$. Distributing this term over the nuclei as in (A5) gives

$$\frac{dE}{d\lambda}=\sum_AZ_AV_A(\lambda),\qquad V_A(\lambda)=\phi_A(\lambda)+\lambda\sum_{B\ne A}\frac{Z_B}{R_{AB}}. \tag{A10}$$

**Integration.** Since $E(0)=0$, integrating (A10) yields the Wilson charging formula:

$$\boxed{E=\int_0^1\sum_AZ_AV_A(\lambda)\,d\lambda=V_{nn}-\sum_AZ_A\int_0^1d\lambda\int\frac{\rho_\lambda(\mathbf r)}{|\mathbf r-\mathbf R_A|}\,d^3r} \tag{A11}$$

The second form follows from $\int_0^12\lambda\,d\lambda=1$. In both forms $Z_A$ is the full charge, and the factor $\lambda$ is contained in the potentials. The kinetic energy and the electron repulsion do not appear explicitly; they enter through the dependence of $\rho_\lambda$ on $\lambda$.

Equation (A11) decomposes the energy into one share for each nucleus:

$$E=\sum_AE_A,\qquad E_A=Z_A\int_0^1V_A(\lambda)\,d\lambda. \tag{A12}$$

These shares belong to the chosen path. For two nuclei without electrons, uniform scaling assigns $Z_AZ_B/(2R_{AB})$ to each. Charging $A$ first and $B$ afterwards assigns zero to $A$ and $Z_AZ_B/R_{AB}$ to $B$, with the same total.

The integral reduces to the potentials of the fully charged system if they all follow one power law with an exponent $p>-1$:

$$V_A(\lambda)=\lambda^pV_A(1)\quad\Longrightarrow\quad E=\frac{1}{p+1}\sum_AZ_AV_A(1). \tag{A13}$$

## A.4 The bare-nucleus atom

For a single nucleus of charge $Z$, write $V_0$ for the potential at the nucleus. There is no nuclear repulsion, so (A5) becomes $ZV_0=V_{ne}$.

The bare-nucleus model is defined by omitting $\hat V_{ee}$ from (A1). The electrons then fill the $N$ lowest hydrogen-like spin orbitals, with principal quantum numbers $\nu_i$, and all of them are bound for every $\lambda>0$. In the field of the charge $\lambda Z$ an orbital has $\langle1/r\rangle=\lambda Z/\nu_i^2$. Summing over the electrons gives

$$V_0(\lambda)=-\lambda ZS,\qquad S=\sum_{i=1}^N\frac1{\nu_i^2}.$$

This is (A13) with $p=1$, so

$$\boxed{E=\tfrac12ZV_0=\tfrac12V_{ne}} \tag{A14}$$

The value $-Z^2S/2$ obtained in this way equals the sum of the orbital energies $-Z^2/(2\nu_i^2)$.

When the repulsion is restored, the dilated ground state of a bound atom has the energy $s^2T+s(V_{ne}+V_{ee})$. This must be stationary at $s=1$, which is the virial theorem $2T+V_{ne}+V_{ee}=0$. Eliminating $T$ gives $E=(V_{ne}+V_{ee})/2$. Because $V_{ne}<0$ and $V_{ee}>0$, an atom with two or more bound, interacting electrons has $E/V_{ne}<1/2$.

## A.5 The neutral Thomas–Fermi atom

The Thomas–Fermi model replaces (A4) by the density functional

$$E_{\rm TF}[\rho]=c_F\int\rho^{5/3}d^3r-Z\int\frac{\rho}{r}\,d^3r+\frac12\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r', \tag{A15}$$

with $c_F=\frac{3}{10}(3\pi^2)^{2/3}$. Its three terms are denoted $T$, $V_{ne}$ and $J$. It is minimised over densities $\rho\ge0$ with $\int\rho\,d^3r\le N$, where the inequality allows electrons to remain unbound. The functional is linear in $Z$ and the set of densities is independent of $Z$, so Section A.2 applies.

The Lieb–Simon theorem for this model states that, when $N$ is at least the total nuclear charge, the minimising density is unique and makes the system neutral. It is then also the minimiser with no constraint on the electron number. For an atom with $N=Z$ the condition $N\ge\lambda Z$ holds along the whole path. The charging process therefore passes through neutral atoms with $\lambda Z$ bound electrons, starting from $\rho=0$ and $E=0$.

To find the dependence on the charge, substitute

$$\rho(\mathbf r)=Z^2\sigma(\mathbf y),\qquad\mathbf y=Z^{1/3}\mathbf r.$$

Each volume element contributes $Z^{-1}$ and each inverse distance $Z^{1/3}$. The three terms of (A15) acquire the factors $Z^{10/3-1}$, $Z^{3-1+1/3}$ and $Z^{4-2+1/3}$, all equal to $Z^{7/3}$. The functional is thus $Z^{7/3}$ times the functional of $\sigma$ for unit charge, and the minimising $\sigma$ is independent of $Z$. The potential at the nucleus is

$$V_0=-Z^{4/3}\int\frac{\sigma(\mathbf y)}{y}\,d^3y.$$

Replacing $Z$ by $\lambda Z$ gives $V_0(\lambda)=\lambda^{4/3}V_0(1)$. Equation (A13) with $p=4/3$ then yields the Politzer relation for the neutral Thomas–Fermi atom:

$$\boxed{E=\tfrac37ZV_0=\tfrac37V_{ne}} \tag{A16}$$

The same factor follows from two stationarity conditions, without integration over $\lambda$. The dilation $\rho\to s^3\rho(s\mathbf r)$ turns the energy into $s^2T+s(V_{ne}+J)$. The change of amplitude $\rho\to a\rho$, admissible because the minimum is unconstrained, turns it into $a^{5/3}T+aV_{ne}+a^2J$. Setting the derivatives to zero at $s=1$ and $a=1$ gives

$$2T+V_{ne}+J=0,\qquad\tfrac53T+V_{ne}+2J=0.$$

The solution is $T=-\frac37V_{ne}$ and $J=-\frac17V_{ne}$, and the sum $T+V_{ne}+J$ reproduces (A16).

For a neutral Thomas–Fermi molecule, the attraction in (A15) is summed over the nuclei and $V_{nn}$ is added. The substitution $\rho(\mathbf r)=\lambda^2\sigma(\lambda^{1/3}\mathbf r)$ now rescales the nuclear positions as well. The unconstrained minimum obeys

$$E(\{\lambda Z_A\},\{\mathbf R_A\})=\lambda^{7/3}E(\{Z_A\},\{\lambda^{1/3}\mathbf R_A\}),$$

and the nuclear repulsion conforms to this law because $\lambda^{7/3}\lambda^{-1/3}=\lambda^2$. Where $E$ is differentiable, the derivative at $\lambda=1$ and (A7) give $\sum_AZ_AV_A=\frac73E+\frac13\sum_A\mathbf R_A\cdot\nabla_AE$, or

$$E=\frac37\sum_AZ_AV_A-\frac17\sum_A\mathbf R_A\cdot\nabla_AE. \tag{A17}$$

Within Thomas–Fermi theory, the molecular Politzer expression $\frac37\sum_AZ_AV_A$ therefore differs from the energy by one seventh of the virial of the forces on the nuclei.

## A.6 Illustration: a one-centre model of CH₄, NH₃ and H₂O

Each molecule has ten electrons, a central nucleus X of charge $Z=6$, 7 or 8, and $n=10-Z$ protons. The assumed geometry places the protons on $n$ vertices of a regular tetrahedron centred on X, at an assumed common distance $R$ = 2 bohr. The distance between two protons is $d=R\sqrt{8/3}$, and

$$V_{nn}=\frac{nZ}{R}+\frac{n(n-1)}{2d}.$$

The assumed wave function is the determinant $1s^22s^22p^6$ of hydrogen-like orbitals centred on X, with one variational charge parameter $\zeta$ common to all of them. All numbers below are results of this model.

**Energy expression.** For $\zeta=1$ the radial functions, multiplied by $r$, are

$$u_{1s}=2re^{-r},\qquad u_{2s}=\frac{r(2-r)e^{-r/2}}{\sqrt8},\qquad u_{2p}=\frac{r^2e^{-r/2}}{\sqrt{24}}.$$

The density is spherical, with the radial distribution

$$P(r)=2u_{1s}^2+2u_{2s}^2+6u_{2p}^2=8r^2e^{-2r}+r^2\left(1-r+\tfrac12r^2\right)e^{-r}.$$

A general $\zeta$ is a dilation of this state. Since $S=2+8/4=4$, it has $T=2\zeta^2$, $\phi_X=-4\zeta$ and $V_{ee}=\gamma\zeta$, where $\gamma$ is the repulsion at $\zeta=1$. To evaluate $\gamma$, define

$$I_k[f]=2\int_0^\infty dr\,\frac{f(r)}{r^{k+1}}\int_0^rf(r')\,r'^k\,dr'.$$

For closed subshells, the Slater–Condon rules give the Coulomb term $I_0[P]/2$ minus exchange terms. Each ordered pair of subshells $a,b$ contributes $I_k[u_au_b]$ to the exchange, with the weight $(2l_a+1)(2l_b+1)$ times the squared $3j$ symbol of $l_a,k,l_b$ with zero projections. Thus

$$\begin{aligned}\gamma={}&\tfrac12I_0[P]-I_0[u_{1s}^2]-I_0[u_{2s}^2]-3I_0[u_{2p}^2]-\tfrac65I_2[u_{2p}^2]\\&-2I_0[u_{1s}u_{2s}]-2I_1[u_{1s}u_{2p}]-2I_1[u_{2s}u_{2p}].\end{aligned}$$

The Coulomb term is 10.5187 and the exchange terms total 1.7479, which leaves $\gamma$ = 8.7708.

By Newton's shell theorem, the charge inside the radius $R$ acts as if it were at the centre, while each outer shell contributes its charge divided by its own radius. The electronic potential at a proton is therefore $\phi_H=-g(\zeta R)/R$, where

$$q(x)=\int_x^\infty\frac{P(r)}{r}\,dr=(2+4x)e^{-2x}+\left(2+2x+\tfrac12x^2+\tfrac12x^3\right)e^{-x},$$

$$g(x)=\int_0^xP\,dr+xq(x)=10-2(1+x)e^{-2x}-\left(8+6x+2x^2+\tfrac12x^3\right)e^{-x}.$$

Differentiation gives $g'=q$ and $q'=-P/x$. With the nuclear charges scaled by $\lambda$, the electronic energy is

$$E_{\rm el}(\zeta,\lambda)=2\zeta^2+\gamma\zeta-\lambda\left[4Z\zeta+\frac{n\,g(\zeta R)}{R}\right]. \tag{A18}$$

It is minimised over $\zeta\ge0$, where $\zeta=0$ represents the limit in which all ten electrons are unbound. The expression is linear in the charges and this range is independent of them, so Section A.2 applies.

**Charging path.** The second derivative of (A18) with respect to $\zeta$ is $4-\lambda nRq'(\zeta R)$, which is positive, so the minimum is unique. Because $q(0)=4$ and $Z+n=10$, the slope at $\zeta=0$ is $\gamma-40\lambda$. The three molecules therefore share the threshold $\lambda_c=\gamma/40$ = 0.2193. Below it the minimum lies at $\zeta=0$, where $E_{\rm el}$ and the electronic potentials vanish. Above it, stationarity requires

$$\lambda(\zeta)=\frac{4\zeta+\gamma}{4Z+n\,q(\zeta R)}. \tag{A19}$$

The numerator increases and the denominator decreases with $\zeta$, so $\zeta$ can serve as the integration variable. It runs from 0 to the value $\zeta_1$ defined by $\lambda(\zeta_1)=1$. The potentials (A10) are

$$V_X(\lambda)=-4\zeta+\frac{\lambda n}{R},\qquad V_H(\lambda)=-\frac{g(\zeta R)}{R}+\lambda\left(\frac ZR+\frac{n-1}{d}\right),$$

and the shares (A12) become

$$\begin{aligned}E_X&=\frac{nZ}{2R}-4Z\int_0^{\zeta_1}\zeta\,\frac{d\lambda}{d\zeta}\,d\zeta,\\E_H&=\frac12\left(\frac ZR+\frac{n-1}{d}\right)-\frac1R\int_0^{\zeta_1}g(\zeta R)\,\frac{d\lambda}{d\zeta}\,d\zeta.\end{aligned} \tag{A20}$$

**Results.** The table compares the quadratures (A20) with the direct energy $E=E_{\rm el}(\zeta_1,1)+V_{nn}$. All entries are in atomic units, and the potentials refer to $\lambda=1$.

| Quantity | CH₄ | NH₃ | H₂O |
|---|---|---|---|
| $\zeta_1$ | 3.9211 | 4.8320 | 5.8112 |
| $V_{nn}$ | 13.837 | 11.419 | 8.306 |
| $V_X$ | -13.684 | -17.828 | -22.245 |
| $V_H$ | -0.999 | -0.865 | -0.689 |
| $ZV_X+nV_H$ | -86.102 | -127.393 | -179.337 |
| Share $E_X$ | -31.292 | -46.922 | -67.183 |
| Share $E_H$ of one proton | -0.8767 | -0.9371 | -0.9749 |
| Charging integral $E_X+nE_H$ | -34.799 | -49.733 | -69.133 |
| Direct energy $E$ | -34.799 | -49.733 | -69.133 |
| $E/(ZV_X+nV_H)$ | 0.4042 | 0.3904 | 0.3855 |

The charging integral reproduces the direct energy of each molecule, as (A11) requires. Both potentials are positive for $0<\lambda<\lambda_c$, where the nuclei are their sole source, and negative at $\lambda=1$, so they do not obey the power law in (A13). The ratios in the last row lie below both $1/2$ and $3/7$. The expression $\frac37\sum_AZ_AV_A$ overestimates the magnitude of the model energy by 6.0% for CH₄, 9.8% for NH₃ and 11.2% for H₂O.

Neighbouring members of the series are connected by raising the central charge by one unit and lowering the charge at one proton site from one to zero. The spherical density gives the same $\phi_H$ at occupied and vacant vertices. By (A8), the change in electronic energy therefore lies between the values of $\phi_X-\phi_H$ for the final and the initial molecule. For CH₄ → NH₃ the change is -12.52 hartree, between the bounds -14.35 and -10.77 hartree. For NH₃ → H₂O it is -16.29 hartree, between -18.25 and -14.35 hartree.